# Critical size of a shallow strained island for one misfit dislocation

A shallow island 7.6 nm high and 152 nm across, with 1% misfit to its substrate, stores about 7110 eV of coherent strain energy. A dislocation line across its diameter costs about 2840 eV. Yet in the model worked out below, this is the size at which the line first pays for itself. Why must the island store two and a half times the price? The answer lies in how much of the stored energy one dislocation can release.

## 1. What a dislocation releases

Let the island be larger in its natural state than the substrate, by a linear misfit $f>0$ in every direction. When coherent, it is compressed. The interface is $z=0$, and island and substrate share the isotropic constants $\mu$ (shear modulus) and $\nu$ (Poisson ratio). Elasticity is linear. A straight edge dislocation lies in the interface along $y$, and its Burgers vector, of length $b$, points along $x$. It removes one half-plane of island material above the line.

Write the stress as $\sigma^c+\sigma^d$, where $c$ is the coherent state and $d$ the dislocation alone. The energy is quadratic, so it contains $E_{\rm coh}$, the line energy $E_{\rm line}$, and the cross term $\int\sigma^c_{ij}\,\partial_j u^d_i\,dV$. Since $\partial_j\sigma^c_{ij}=0$, the cross term is a surface integral. It vanishes on free surfaces and far away, leaving the two faces of the vertical cut $S$ above the line. Their outward normals are $+x$ on the left piece and $-x$ on the right, so

$$
\int_S\sigma^c_{xx}\,[u^d_x(0^-)-u^d_x(0^+)]\,dA=b\int_S\sigma^c_{xx}\,dA .
$$

The bracket is $+b$ because closing the removed half-plane moves the left face right and the right face left. With the compressive force $F=-\int_S\sigma^c_{xx}dA>0$, the energy change is

$$
\Delta E=E_{\rm line}-bF. \tag{1}
$$

The released energy is linear in $b$. Everything quadratic in $b$ is already in $E_{\rm line}$.

## 2. The simple case: a flat layer

In a coherent layer of thickness $h$ the in-plane elastic strains are $-f$ and $\sigma_{zz}=0$. Hence

$$
\sigma_{xx}=\sigma_{yy}=-Mf,\qquad M=\frac{2\mu(1+\nu)}{1-\nu},
$$

and the release per unit line length is $bMfh$.

For the cost, put the dislocation at the origin, below a free surface at $z=h$. In an infinite body, with $D=\mu b/[2\pi(1-\nu)]$ and $r^2=x^2+z^2$,

$$
\sigma_{xx}=\frac{Dz(3x^2+z^2)}{r^4},\quad
\sigma_{zz}=-\frac{Dz(x^2-z^2)}{r^4},\quad
\sigma_{xz}=-\frac{Dx(x^2-z^2)}{r^4}.
$$

An opposite dislocation at $z=2h$ cancels the shear traction on the surface but doubles the normal one, to $-2Dh(x^2-h^2)/(x^2+h^2)^2$. A further field must supply the opposite normal stress,

$$
\frac{2Dh(x^2-h^2)}{(x^2+h^2)^2}=-2Dh\int_0^\infty k\,e^{-kh}\cos kx\,dk .
$$

For a surface stress $s\cos kx$ and depth $d=h-z$, the Airy function $-(s/k^2)(1+kd)e^{-kd}\cos kx$ gives $\sigma_{zz}=s(1+kd)e^{-kd}\cos kx$, $\sigma_{xx}=s(1-kd)e^{-kd}\cos kx$, and no surface shear. At $x=0$ the further field is therefore

$$
-2Dh\left[\frac1{(h+d)^2}-\frac{2d}{(h+d)^3}\right]
=-\frac{2Dhz}{(2h-z)^3},
$$

and the whole stress on the cut is

$$
\sigma^d_{xx}(0,z)=D\left[\frac1z+\frac1{2h-z}-\frac{2hz}{(2h-z)^3}\right].
$$

The line energy per length is $\tfrac12 b\int_{r_0}^h\sigma^d_{xx}dz$. The effective core radius $r_0$ is chosen so that the core energy is included. The first two terms integrate to $\ln(2h/r_0)$ for $r_0\ll h$. With $t=2h-z$ the third gives

$$
\int_h^{2h}\frac{2h(2h-t)}{t^3}dt=\frac32-1=\frac12 .
$$

Thus

$$
\frac{E_{\rm line}}{L}=K\left[\ln\frac{2h}{r_0}-\frac12\right],\qquad
K=\frac{\mu b^2}{4\pi(1-\nu)}. \tag{2}
$$

Since $K/(bM)=b/[8\pi(1+\nu)]$, the flat layer reaches balance at

$$
h=\frac{b}{8\pi(1+\nu)f}\left[\ln\frac{2h}{r_0}-\frac12\right].
$$

The threshold is a thickness: line length multiplies both sides and drops out. The shear modulus also cancels, apart from any influence on $r_0$.

## 3. From the layer to a cap: stored energy and force

Now take a cap of height $H$ and base radius $R$,

$$
h(r)=H(1-r^2/R^2),\qquad q=H/R\ll1,
$$

and keep $q$ fixed as the island grows. Its volume is $V=\pi HR^2/2$.

The force in (1) is tied to the stored volume energy. In the cap $\partial_j(z\sigma_{zj})=\sigma_{zz}$, so $\int_{\rm cap}\sigma_{zz}dV$ equals a surface integral of $z\sigma_{zj}n_j$. This is zero: the upper surface is free and $z=0$ on the base. Also, with no external load, the total strain does no net work against the stress, which leaves

$$
E_{\rm coh}=-\frac f2\int_{\rm cap}(\sigma_{xx}+\sigma_{yy}+\sigma_{zz})dV
=-f\int_{\rm cap}\sigma_{xx}dV,
$$

by axial symmetry. Slicing the cap into planes of constant $x$ gives

$$
\int_{-R}^{R}F(x)\,dx=\frac{E_{\rm coh}}f,\qquad
b\bar F=\frac{b}{2Rf}E_{\rm coh}. \tag{3}
$$

Averaged over line positions, the dislocation releases the fraction $b/(2Rf)$ of the stored energy. This step did not require a shallow cap.

A line through the centre does better than average. If the substrate does not yield, the film stress is $-Mf$ and

$$
F(0)=Mf\int_{-R}^{R}H(1-y^2/R^2)dy=\frac43MfHR,
$$

whereas $\bar F=MfV/(2R)=\pi MfHR/4$. The ratio is $16/(3\pi)\approx1.70$, because the central section is the largest.

## 4. Letting the substrate yield

The film stress changes with thickness, so the film pushes on the substrate. Force balance on a film column gives the force per area $\mathbf t=-Mf\nabla h$, directed outwards. To find the response at wavevector $k$, use the Airy function $A\,d\,e^{-kd}\cos kx$ with depth $d$. At the surface it has no normal stress, a traction $t_x=-Ak\sin kx$ and $\sigma_{xx}=-2Ak\cos kx$. Plane strain then gives $\partial_xu_x=(1-\nu)\sigma_{xx}/(2\mu)$, so

$$
u_x=\frac{1-\nu}{\mu k}t_x .
$$

Each Fourier component of $\nabla h$ points along $\mathbf k$, so this response suffices. As $M(1-\nu)/\mu=2(1+\nu)$,

$$
\mathbf u=-2(1+\nu)f\,\nabla\varphi,\qquad \varphi_k=h_k/k .
$$

Integration by parts gives $h_k=4\pi HR^2J_2(\kappa)/\kappa^2$ with $\kappa=kR$. With $s=r/R$,

$$
u_r=2(1+\nu)fH\,U(s),\qquad
U=2\int_0^\infty\frac{J_2(\kappa)J_1(\kappa s)}{\kappa}d\kappa .
$$

Expand $J_1$ in powers of $\kappa s$. With a convergence factor $e^{-\epsilon\kappa}$, $\epsilon\to0$, the integrals needed are $\int J_2\kappa^{2n}d\kappa=2^{2n}\Gamma(n+\frac32)/\Gamma(\frac32-n)$. The result is

$$
U=s\sum_{n\ge0}a_ns^{2n},\quad a_0=1,\quad
\frac{a_{n+1}}{a_n}=\frac{(n+\frac32)(n-\frac12)}{(n+1)(n+2)} .
$$

Near the centre $U\simeq s$, a uniform stretch of the substrate by $2(1+\nu)fq$.

On the central section the strain across the line is $u_r/r$ and that along it is $u_r'$. They lower the compressive stress by $M(\varepsilon_{xx}+\nu\varepsilon_{yy})/(1+\nu)$. The force therefore falls by

$$
4MfqHR\int_0^1(1-s^2)\left(\frac Us+\nu U'\right)ds .
$$

Dividing by $\frac43MfHR$ gives

$$
F(0)=\frac43MfHR\,\kappa_0,\qquad \kappa_0=1-(c_1+c_2\nu)q, \tag{4}
$$

$$
c_1=\sum_n\frac{6a_n}{(2n+1)(2n+3)}=1.831,\qquad
c_2=\sum_n\frac{6a_n}{2n+3}=1.431 .
$$

For $c_2$ the derivative was moved by parts: $\int(1-s^2)U'ds=2\int sU\,ds$.

The stored energy needs its own factor. The mean in-plane compression falls by $\frac12M\nabla\!\cdot\mathbf u$, so by (3) the fractional energy loss is

$$
\frac{1}{2fV}\int h\,\nabla\!\cdot\mathbf u\,dA
=8(1+\nu)q\int_0^1s^2U\,ds
=\frac{64(1+\nu)}{15\pi}q .
$$

The last step uses $\int_0^1s^2J_1(\kappa s)ds=J_2(\kappa)/\kappa$ and $\int_0^\infty J_2^2\kappa^{-2}d\kappa=4/(15\pi)$.

For $\nu=0.25$ the coefficients of $q$ are 2.19 for the central force and 1.70 for the energy. The centre loses more than the average. An axisymmetric finite-element solution of the cap on a substrate reaching to $8R$, made at $q=0.02$ and 0.04 and extrapolated to $q=0$, gives 2.19 and 1.70 as well. Both corrections vanish as $q\to0$, which restores the unyielding substrate.

## 5. The cost of a line under a varying height

In a shallow cap each piece of the line is assigned the energy (2) of its local height. Along the diameter, with $y=Rt$,

$$
\frac12\int_{-1}^{1}\ln(1-t^2)dt=\int_{-1}^{1}\ln(1+t)dt=2\ln2-2 ,
$$

so that

$$
E_{\rm line}=2RK\left[\ln\frac{8H}{r_0}-\frac52\right]. \tag{5}
$$

Surface curvature across the line can be estimated. At the flat surface the dislocation stress is $8Dhx^2/(x^2+h^2)^2$, with energy density $(1-\nu)\sigma^2/(4\mu)$. The cap lacks a sliver of thickness $Hx^2/R^2$ relative to that surface. Since $\int x^6(x^2+h^2)^{-4}dx=5\pi/(16h)$, removing it changes the bracket in (2) by

$$
-5q^2h/H .
$$

At the centre of a cap with $q=0.1$ this is $-0.050$. A plane-strain finite-element comparison of a parabolic ridge with a flat layer of equal central height gives $-0.044$. The correction is second order in $q$, whereas (4) is first order. Slope along the line should have no first-order effect either, since reversing the slope cannot change the local energy. Its leading term can carry a logarithm, $q^2\ln(1/q)$, because distant parts of the line interact through the substrate. I take this as an argument, not a proof.

## 6. The critical size

Set (5) equal to $bF(0)$:

$$
2RK\left[\ln\frac{8H}{r_0}-\frac52\right]=\frac43bMfHR\kappa_0 .
$$

The radius cancels, and

$$
H_c=\lambda\left[\ln\frac{8H_c}{r_0}-\frac52\right],\quad
\lambda=\frac{3b}{16\pi(1+\nu)f\kappa_0},\quad R_c=\frac{H_c}{q}. \tag{6}
$$

In the limit $q\to0$ the length $\lambda$ is $3/2$ times the corresponding length of the flat layer, because the mean height along the diameter is $2H/3$. A flatter island must be wider: $R_c$ grows as $1/q$ in this limit while $H_c$ stays finite. Equation (6) is the threshold for a line that spans the whole diameter. In a very flat cap a shorter line does better, as Section 8 explains.

To solve (6), let $A=r_0e^{5/2}/8$. Then $e^{H/\lambda}=H/A$, or $(-H/\lambda)e^{-H/\lambda}=-A/\lambda$. The Lambert function gives

$$
H_c=-\lambda W_{-1}\!\left(-\frac{r_0e^{5/2}}{8\lambda}\right),\qquad
8\lambda\ge r_0e^{7/2}. \tag{7}
$$

The other branch gives a smaller root at core dimensions, where (2) has no meaning. Above the upper root the release, growing as $R^2$, exceeds the cost, growing as $R\ln R$. If the inequality fails, the model has no threshold: the misfit is too large for continuum theory to define a coherent range.

## 7. Numbers for a 1% misfit

Take $f=0.01$, $q=0.1$, $b=0.38$ nm, $r_0=b/2=0.19$ nm, $\mu=60$ GPa and $\nu=0.25$. Then $M=200$ GPa, $\kappa_0=1-0.219=0.781$, and

$$
\lambda=\frac{3(0.38\ \mathrm{nm})}{16\pi(1.25)(0.01)(0.781)}=2.32\ \mathrm{nm}.
$$

The upper root is $H_c=7.59$ nm; the bracket in (6) is then 3.267, and $2.323\times3.267=7.59$. Thus $R_c=75.9$ nm and the base diameter is 152 nm. The volume is $6.86\times10^4\ \mathrm{nm}^3$. With $K=5.74$ eV/nm,

$$
E_{\rm line}=2(75.88)(5.738)(3.267)\ \mathrm{eV}\approx2840\ \mathrm{eV}.
$$

The stored energy is $Mf^2V(1-0.170)\approx7110$ eV.

The opening question can now be answered. The average release fraction is $b/(2R_cf)=0.38/1.52=0.25$, or 1780 eV. The central line gains a further factor 1.60, which is $16/(3\pi)$ times the ratio of relief factors, $0.781/0.830$. Together they give 0.40 of the stored energy, just the cost of the line.

Adding a separate energy $\frac12[M/(1+\nu)](b/2R)^2V$ for the uniform strain introduced by the dislocation would count part of $E_{\rm line}$ twice. Here that term is 7.6% of the release.

The smaller root is 0.33 nm, less than twice $r_0$, and is discarded. Near the line ends the bracket in (2) turns negative for the same reason; omitting those ends raises the cost by 0.3%. At fixed $q$, $b$, $r_0$ and $\nu$, condition (7) holds with a factor 2.95 to spare, so it fails above a misfit of about 3%. There the threshold height has shrunk to $r_0e^{7/2}/8\approx0.8$ nm, a few atomic layers.

## 8. Why the centre, and how the line gets there

For a chord at distance $\xi R$ from the centre, let $a^2=1-\xi^2$. Its length is $2Ra$ and its greatest local height is $Ha^2$. The profile along it is again parabolic, so

$$
\Delta E(\xi)=2RaK\left[\ln\frac{8Ha^2}{r_0}-\frac52-
\frac{Ha^2}{\lambda}\frac{\kappa(\xi)}{\kappa_0}\right].
$$

Here $\kappa(\xi)$ is the force factor of that chord, found from the same $u_r$ with its strains resolved across and along the line. If $\kappa$ were constant, the bracket would be a concave function of $Ha^2$, zero at the two roots of (6) and positive between them. At $H_c$ the central line would then break even while the other chords in that range cost energy. Numerical evaluation with the varying $\kappa(\xi)$, for chords whose peak height exceeds twice the lower root, keeps this order in the example.

The same curve describes a straight line moving in from the edge. At $H_c$ its maximum is 394 eV, at $\xi\approx0.77$. At 900 K, $k_BT=0.078$ eV, some five thousand times less. Thermal activation along this path is therefore negligible. Equation (6) says when a line across the whole diameter lowers the energy, not when an island will acquire it. Nor is that line always the cheapest one. Its outer parts, where the local height is below the flat-layer threshold, cost net energy over a length of order $H/q$, while two arms rising to the surface cost only of order $H$. The energy of such a half-loop is bounded above by that of the same loop under a flat surface at $z=H$. For trapezoidal loops and the constants of Section 7, this bound puts the break-even height at or below 5.8 nm for $q=0.05$ and 4.7 nm for $q=0.02$, where (6) gives 6.3 and 5.6 nm. As $q\to0$ the threshold tends to the flat-layer thickness, 3.9 nm, not to the 5.3 nm of (6). At $q=0.1$ these loops break even at about 7.7 to 7.9 nm, close to but not below $H_c$. A curved half-loop or a line added at the edge during growth would follow another path, which this calculation does not cover.

## 9. Beside real islands

The parameters are rough values for silicon-rich SiGe alloy islands on silicon; 1% misfit corresponds to roughly one quarter germanium. The cap's edge slope, $2q=0.2$ or about 11°, resembles that of shallow faceted islands. Among the single changes listed here, the dislocation type moves the result most. Misfit dislocations in this system are often of 60° character, with half the Burgers length acting against the misfit. Their line prefactor is $1-\nu/4$ times that of the edge type. If the logarithmic bracket is kept and surface-step energy is left out, $\lambda$ grows by the factor $2(1-\nu/4)=1.875$, and the critical height rises from 7.6 to about 18 nm. At the same $q$ the diameter becomes about 360 nm.

The other estimates each change one input:

- Core radius: $r_0=b/4$ gives 9.8 nm and $r_0=b$ gives 5.0 nm. The continuum model cannot fix this choice.
- Cubic stiffness: rough cubic constants of silicon give a biaxial modulus $C_{11}+C_{12}-2C_{12}^2/C_{11}$ of about 180 GPa. Used in the release alone, it gives 8.8 nm. This understates the shift: the alloy is softer, about 170 GPa, and cubic anisotropy raises the factor $\mu/(1-\nu)=80$ GPa of an edge line along $\langle110\rangle$ to about 86 to 90 GPa. With both changes the height is about 10.5 nm.
- Thermal mismatch: the alloy expands more than silicon, by roughly $10^{-6}\ \mathrm{K}^{-1}$. If 1% is the misfit at room temperature, heating by 600 K to the growth temperature raises it and gives 7.0 nm there. If 1% is the misfit during growth, cooling by 600 K lowers it and gives 8.3 nm.
- Higher orders in $q$: the finite-element central force at $q=0.1$ gives $\kappa_0=0.802$ instead of 0.781, and a height of 7.3 nm.

Two features of real islands lie outside the model. They stand on a wetting layer: with the local-height rule and no account of how the line ends, a layer of 2 nm lowers the cap height at balance to about 5 nm. And the cap must repay its extra surface energy $\gamma\pi R^2q^2$ out of the relief $1.70\,qMf^2V$; for an isotropic $\gamma$ of 1.0 to 1.6 J/m$^2$ this needs $R$ above about 60 to 95 nm, the same range as $R_c$. Real islands may also steepen or alloy with the substrate as they grow. Then $q$ and $f$ change with size, and the growth path must be followed through (6) instead of being read as a single fixed-shape threshold. For the ideal edge dislocation with the isotropic constants used here, a core radius between $b$ and $b/4$ alone leaves the height uncertain between about 5 and 10 nm.
